# The centrifugal-sudden Hamiltonian and its Coriolis error

## Problem 1. Orbital angular momentum in the body frame

**Lecturer:** An atom A meets a diatomic molecule BC on a single potential surface $V$, with no spin or electronic angular momentum coupled to the nuclei. Let $\mathbf r$ be the bond vector of BC, with reduced mass $m$. Let $\mathbf R$ run from the centre of mass of BC to A, with atom–diatom reduced mass $\mu$, and let $\gamma$ be the angle between the two vectors. Acting on $Rr$ times the wavefunction, the Hamiltonian of the relative motion is

$$H=T_s+B_R\,\mathbf l^2+B_r\,\mathbf j^2+V(R,r,\gamma),\qquad B_R=\frac{\hbar^2}{2\mu R^2},\quad B_r=\frac{\hbar^2}{2mr^2},$$

where $T_s=-(\hbar^2/2\mu)\partial_R^2-(\hbar^2/2m)\partial_r^2$. The angular momenta $\mathbf l$ of $\mathbf R$, $\mathbf j$ of $\mathbf r$ and $\mathbf J=\mathbf l+\mathbf j$ are measured in units of $\hbar$, with Condon–Shortley phases. Find the matrix of $\mathbf l^2$ between states of definite $J$, $j$ and $K$, where $K$ is the projection of $\mathbf j$ on the body axis $\hat{\mathbf R}$.

### Solution

**Student:** Why give up the eigenstates of $\mathbf l^2$? The matrix is already diagonal there.

**Lecturer:** A potential that depends on $\gamma$ couples different $l$. It is unchanged when $\mathbf r$ is turned about $\mathbf R$, so it conserves $K$. Since $\mathbf l\cdot\hat{\mathbf R}=0$, this $K$ is also the projection of $\mathbf J$ on the body axis.

**Student:** That axis moves. I can't assume the usual ladder rules for components along moving axes.

**Lecturer:** Then we work with fixed axes. Let $|\hat z;jK\rangle$ be the state with $\mathbf R$ along the fixed $z$ axis and the diatom in the spherical harmonic $Y_{jK}(\gamma,\chi)$, where $\chi$ is the azimuth. With $\alpha$ labelling the multiplets of total angular momentum $J$, and $M$ the projection on $z$, define

$$P_{MK}=\sum_\alpha|\alpha JM\rangle\langle\alpha JK|,\qquad |JMjK\rangle=\sqrt{\frac{4\pi}{2J+1}}\;P_{MK}|\hat z;jK\rangle ,$$

for $|K|\le\min(J,j)$. A rotational scalar acts on the label $\alpha$, independently of the projection, so it commutes with $P_{MK}$. Hence the new state is an eigenstate of $\mathbf j\cdot\hat{\mathbf R}$ with eigenvalue $K$, and $V$ acts on it as on $Y_{jK}$. Its component on the coupled state of given $l$ is $\sqrt{(2l+1)/(2J+1)}\,\langle l0,jK|JK\rangle$, so the orthogonality of the Clebsch–Gordan coefficients makes the set orthonormal.

Now square $\mathbf l=\mathbf J-\mathbf j$:

$$\mathbf l^2=\mathbf J^2+\mathbf j^2-2J_zj_z-J_-j_+-J_+j_- .$$

This is a scalar, so move it through $P_{MK}$. Write $\lambda_\pm(a,K)=[a(a+1)-K(K\pm1)]^{1/2}$. The components of $\mathbf j$ act to the right, where $j_\pm$ changes $K$ by $\pm1$ with the factor $\lambda_\pm(j,K)$. The components of $\mathbf J$ act to the left:

$$P_{MK}J_z=KP_{MK},\qquad P_{MK}J_\mp=\lambda_\pm(J,K)\,P_{M,K\pm1}.$$

Both factors in each product thus arrive at the same new $K$. The matrix is diagonal in $J$, $M$ and $j$, with elements

$$\langle K|\mathbf l^2|K\rangle=J(J+1)+j(j+1)-2K^2, \tag{1}$$

$$\langle K\pm1|\mathbf l^2|K\rangle=-\sqrt{J(J+1)-K(K\pm1)}\,\sqrt{j(j+1)-K(K\pm1)}. \tag{2}$$

In ordinary units both are multiplied by $\hbar^2$.

**Student:** No $l$ is left in these formulas. Do they still give $l(l+1)$?

**Lecturer:** Take $J=j=1$ and order the states as $K=-1,0,1$:

$$\mathbf l^2=\begin{pmatrix}2&-2&0\\-2&4&-2\\0&-2&2\end{pmatrix}.$$

The characteristic polynomial is $x(x-2)(x-6)$. Its roots are $l(l+1)$ for $l=0,1,2$, the values allowed by the triangle rule.

## Problem 2. Dropping the coupling

**Lecturer:** Write $H=H_{\rm CS}+W$, where the Coriolis coupling $W$ is $B_R$ times the off-diagonal part (2). The remainder is the centrifugal-sudden Hamiltonian. Show that it conserves $K$, and find what a first-order shift by $W$ would require.

### Solution

**Lecturer:** Inserting (1) gives

$$H_{\rm CS}=T_s+B_R\,[J(J+1)-2K^2]+b\,\mathbf j^2+V,\qquad b=B_R+B_r. \tag{3}$$

The term $T_s$ acts on the two lengths, the next two terms are diagonal in our basis, and $V$ does not depend on $\chi$. No term changes $K$. For each $J$ the problem therefore splits into $2J+1$ independent blocks, each a problem in $R$, $r$ and $\gamma$.

Since $W$ changes $K$ by one, its expectation value vanishes in any state of definite $K$. A first-order shift would require a degeneracy between two states whose $K$ differ by one.

**Student:** But in your matrix the off-diagonal elements are as large as the diagonal differences. Dropping them turns $0,2,6$ into $2,2,4$. How can that be a perturbation?

**Lecturer:** If $V$ does not depend on $\gamma$, the gaps between the $K$ states of one $j$ are proportional to $B_R$, and so is $W$. Their ratio then contains no small parameter. We need a potential that separates the states which $W$ connects.

## Problem 3. The levels at a linear saddle

**Lecturer:** Let $V$ have a collinear saddle, and orient $\mathbf r$ so that it lies at $\gamma=0$. Assume that the two stretching motions separate from the angular motion, so that $R$ and $r$ in $B_R$ and $B_r$ take their saddle values. Measure energies from the saddle, take the bending potential as $V_0\gamma^2$ with $V_0>0$, and assume a stiff bend, $s=\sqrt{V_0/b}\gg1$. Find the angular levels of $H_{\rm CS}$ and the action of $W$ on them.

### Solution

**Lecturer:** Put $x=\gamma\cos\chi$ and $y=\gamma\sin\chi$. To leading order in $\gamma$ the unit sphere is a plane, on which

$$\mathbf j^2=-\partial_x^2-\partial_y^2,\qquad j_z=-i(x\partial_y-y\partial_x),\qquad j_\pm=\pm\partial_x+i\partial_y .$$

The operator $b\,\mathbf j^2+V_0\gamma^2$ is then an isotropic two-dimensional oscillator with level spacing

$$\varepsilon=2\sqrt{bV_0}=2bs. \tag{4}$$

Define $a_x=(sx+\partial_x)/\sqrt{2s}$, likewise $a_y$, and the circular combinations $a_\pm=(a_x\mp ia_y)/\sqrt2$. Their occupation numbers $n_\pm$ give the number of bend quanta $n=n_++n_-$ and the projection $K=n_+-n_-$. By (3), the levels for $J\ge|K|$ are

$$E^{\rm CS}_{JnK}=\varepsilon(n+1)+B_R\,[J(J+1)-2K^2]. \tag{5}$$

The virial theorem gives $\langle\gamma^2\rangle=(n+1)/s$, so the small-angle premise restricts us to $n+1\ll s$.

**Student:** You keep $2B_RK^2$ but discard the curvature of the sphere. That correction has relative order $\gamma^2$, so it is of order $\varepsilon/s=2b$, which exceeds $B_R$.

**Lecturer:** The curvature terms in $b\,\mathbf j^2$ contain no $J$, and they are present both with and without $W$. We want the difference that $W$ makes, to leading order in $1/s$. Problem 6 restores the curvature.

**Student:** The bend also mixes different $j$. What becomes of the factor $\lambda_\pm(j,K)$ in (2)?

**Lecturer:** It is the matrix element of $j_\pm$. In any basis, $W$ takes a state of projection $K$ to $K\pm1$ through the operator $-B_R\lambda_\pm(J,K)\,j_\pm$. With $\partial_x=\sqrt{s/2}\,(a_x-a_x^\dagger)$ and its partner for $y$,

$$j_+=\sqrt s\,(a_--a_+^\dagger),\qquad j_-=\sqrt s\,(a_-^\dagger-a_+). \tag{6}$$

Each term changes $n$ by one. Thus $W$ has no element within a bend level, and the first-order shift vanishes for every state of that level.

## Problem 4. The Coriolis shift

**Lecturer:** Find the second-order shift of the levels (5), with the condition on $J$ under which $W$ is a perturbation. Decide whether a stiffer bend removes the shift.

### Solution

**Lecturer:** Abbreviate $\lambda_\pm=\lambda_\pm(J,K)$. By (6), a state is coupled to at most four others:

| Operator | New projection | Squared element of $W$ | Initial minus intermediate energy |
|---|---|---|---|
| $a_+^\dagger$ | $K+1$ | $B_R^2s\,\lambda_+^2(n_++1)$ | $-\varepsilon$ |
| $a_-$ | $K+1$ | $B_R^2s\,\lambda_+^2n_-$ | $+\varepsilon$ |
| $a_-^\dagger$ | $K-1$ | $B_R^2s\,\lambda_-^2(n_-+1)$ | $-\varepsilon$ |
| $a_+$ | $K-1$ | $B_R^2s\,\lambda_-^2n_+$ | $+\varepsilon$ |

The gaps from (5) also contain $2B_R(1\pm2K)$. Since $B_R<b$ and $|K|\le n$, this is less than $(2n+1)\varepsilon/s$ in magnitude, and we drop it at leading order. Because $\lambda_\pm^2\le J(J+1)$, the elements are small compared with the gaps when

$$(n+1)\,g^2\ll1,\qquad g^2=\frac{B_R^2\,s\,J(J+1)}{\varepsilon^2}=\frac{B_R^2\,J(J+1)}{2b\varepsilon}. \tag{7}$$

**Student:** The states of one bend level are degenerate in this approximation. Two steps of $W$ can take $K$ to $K+2$ at the same $n$, so you have a matrix to diagonalise.

**Lecturer:** That element has two paths: $a_+^\dagger$ followed by $a_-$, and the reverse. Both pass through $K+1$ and have the same numerator. Their denominators are $-\varepsilon$ and $+\varepsilon$, so they cancel, and the second-order matrix is diagonal.

Let $w$ be an element of $\hbar^2\mathbf l^2$ between two coupled states, so that the element of $W$ is $w/(2\mu R^2)$. Summing over the states one bend level below and one above gives

$$\Delta E=\frac{\sum_{\rm below}|w|^2-\sum_{\rm above}|w|^2}{(2\mu R^2)^2\,\varepsilon}. \tag{8}$$

The bend ground state has no state below it and, for $J\ge1$, two above it, each with $|w|^2=\hbar^4sJ(J+1)$, so it is lowered.

**Student:** With $\varepsilon$ in the denominator, a stiff enough bend must make the error vanish.

**Lecturer:** The numerator grows too. Confining the angle increases its conjugate momentum, and (6) makes $|w|^2$ proportional to $s=\varepsilon/2b$. Add the four rows of the table:

$$\Delta E=-\frac{B_R^2s}{\varepsilon}\left[\lambda_+^2(1+K)+\lambda_-^2(1-K)\right].$$

Since $\lambda_\pm^2=J(J+1)-K^2\mp K$, the bracket equals $2J(J+1)-4K^2$. Therefore

$$\Delta E=-\frac{B_R^2}{b}\,[J(J+1)-2K^2], \tag{9}$$

and the bend spacing has cancelled.

**Student:** Yet $g$ tends to zero as the bend stiffens. How can $K$ become a good quantum number while the energy stays wrong?

**Lecturer:** In the bend ground state the admixture of $K=\pm1$ has total probability $2g^2$, which falls as $1/\varepsilon$. The shift is $-2g^2\varepsilon$, the product of that probability and a gap that grows as $\varepsilon$. The admixture vanishes in the stiff limit, and the product stays fixed.

## Problem 5. The error in the rate constant

**Lecturer:** Interpret the corrected levels and find the ratio of the thermal rate constants without and with $W$. Start from

$$k=\frac1{2\pi\hbar Q_r}\int e^{-\beta E}N(E)\,dE,\qquad \beta=\frac1{k_BT},$$

where $N$ is the cumulative reaction probability and $Q_r$ is the reactant partition function per unit volume, referred to the same zero of energy. In keeping with the separable saddle, assume

$$N(E)=\sum_{J,n,K}(2J+1)\,\tau(E-E_{JnK}),$$

with a finite set of low bend states. The function $\tau$ contains the passage over or through the barrier, the sum over stretch levels and the number of equivalent saddles. It is taken to be the same for every angular level, with and without $W$, and to have a convergent Boltzmann integral. Assume also $\beta B_R\ll1$.

### Solution

**Lecturer:** Adding (9) to (5) replaces $B_R$ by

$$B^\ddagger=B_R-\frac{B_R^2}{B_R+B_r}=\frac{B_RB_r}{B_R+B_r}=\frac{\hbar^2}{2(\mu R^2+mr^2)}. \tag{10}$$

The sum $I=\mu R^2+mr^2$ is the moment of inertia of the three collinear atoms about their centre of mass. So $H_{\rm CS}$ rotates the saddle with the moment $\mu R^2$, and the Coriolis term restores the missing $mr^2$. With $\rho=mr^2/(\mu R^2)=B_R/B_r$, we have $B_R=(1+\rho)B^\ddagger$.

**Student:** A rate needs more than levels. Tunnelling could change the comparison, and so could the reactant partition function.

**Lecturer:** The function $Q_r$ describes free translation and the isolated diatom, so it is common to both rates. For the tunnelling, substitute $u=E-E_{JnK}$ in each term of the integral:

$$k=\frac{Z(B)}{2\pi\hbar Q_r}\int\tau(u)\,e^{-\beta u}\,du,$$

$$Z(B)=\sum_{n,K}e^{-\beta\varepsilon(n+1)}\sum_{J\ge|K|}(2J+1)\,e^{-\beta B[J(J+1)-2K^2]}. \tag{11}$$

Here $B=B_R$ without $W$ and $B=B^\ddagger$ with it. Under our premise the integral over $\tau$ cancels from the ratio, whatever tunnelling it contains.

For $\beta B\ll1$ replace the sum over $J$ by an integral from $|K|$ upward. Since $(2J+1)\,dJ=d[J(J+1)]$, it equals $e^{\beta B(K^2-|K|)}/(\beta B)$, which approaches $1/(\beta B)$ for each retained bend state. Hence

$$\frac{k_{\rm CS}}{k}=\frac{B^\ddagger}{B_R}=\frac{\mu R^2}{I}=\frac1{1+\rho}. \tag{12}$$

**Student:** Your sum reaches values of $J$ that violate (7).

**Lecturer:** Their weight falls exponentially in $J(J+1)$, on the scale $k_BT/B^\ddagger$. At that scale $g^2=\rho k_BT/(2\varepsilon)$, and we require this number to be small as a further premise of (12).

## Problem 6. The levels of a Cl + H₂ saddle

**Lecturer:** Take the masses $m_{\rm H}$ = 1.008 amu and $m_{\rm Cl}$ = 34.97 amu. For a model of the collinear Cl–H–H saddle, assume an H–H distance of 1.0 Å, a Cl–H distance of 1.4 Å and a bend spacing $\varepsilon$ of 70 meV. All results below belong to this model. Evaluate the shift (9) for the bend ground state, and test it without the planar approximation or perturbation theory.

### Solution

**Lecturer:** The reduced masses are $m=m_{\rm H}/2$ = 0.504 amu and $\mu=2m_{\rm H}m_{\rm Cl}/(m_{\rm Cl}+2m_{\rm H})$ = 1.91 amu. The length $r$ is the H–H distance, and $R$ is the Cl–H distance plus $r/2$, or 1.90 Å. Then $B_R$ = 0.304 meV, $B_r$ = 4.15 meV and $b$ = 4.45 meV, so that $s$ = 7.86.

The coefficient $B_R^2/b$ in (9) is 0.0207 meV. It lowers the rotational constant to $B^\ddagger$ = 0.283 meV.

**Student:** That value of $s$ is not huge. The cancellation of $\varepsilon$ might be a product of flattening the sphere.

**Lecturer:** Then keep the sphere, with $R$ and $r$ still fixed, and use the potential $V_0\sin^2\gamma$ with $V_0=\varepsilon^2/(4b)$. It has the required curvature at both collinear positions, one for each end of H₂. Its matrix follows from applying twice the recurrence

$$\cos\gamma\;Y_{jK}=C_{j+1,K}Y_{j+1,K}+C_{jK}Y_{j-1,K},\qquad C_{jK}=\sqrt{\frac{j^2-K^2}{4j^2-1}} .$$

Even and odd $j$ do not mix. Take the 12 lowest allowed even $j$ for each $K$, with $|K|\le\min(J,3)$, and build the angular Hamiltonian from (1) and (2). The shift is the lowest eigenvalue with $W$ minus the lowest without it:

| $J$ | $\varepsilon$ (meV) | Shift from (9) (meV) | Shift by diagonalisation (meV) | Ratio, diagonalisation to (9) |
|---|---|---|---|---|
| 1 | 70 | −0.0415 | −0.0389 | 0.938 |
| 3 | 70 | −0.249 | −0.233 | 0.938 |
| 10 | 70 | −2.28 | −2.14 | 0.938 |
| 1 | 140 | −0.0415 | −0.0403 | 0.971 |
| 1 | 280 | −0.0415 | −0.0409 | 0.986 |

For $J=10$, removing the states with $|K|=3$ changes the shift by less than one part in a thousand. At the assumed spacing, (9) agrees with the diagonalisation to within a tenth for all three values of $J$. Doubling and quadrupling the spacing increases the magnitude of the shift and brings it closer to (9), so the shift survives the stiffening on the sphere as well.

## Problem 7. The rate of the Cl + H₂ model

**Lecturer:** Find the Coriolis error of the rate constant at 300 K for the same saddle with a harmonic bend. Then repeat the calculation with the body axis of the products, H + HCl.

### Solution

**Lecturer:** With the reactant axis,

$$\rho=\left(1+\frac{2m_{\rm H}}{m_{\rm Cl}}\right)\frac{r^2}{4R^2},$$

which is 0.0732. The two thermal parameters are $\beta B_R$ = 0.0117 and $\rho k_BT/(2\varepsilon)$ = 0.0135, both below one fiftieth. Equation (12) gives $k_{\rm CS}/k$ = 0.9318. Carrying out the sums (11) over the bend states with $n\le2$ gives 0.9321.

**Student:** The saddle is the same point when seen from the products. Shouldn't the error be the same?

**Lecturer:** The total moment $I$ is the same, but its division between the two vectors changes. The diatom is now HCl, with reduced mass $m'$ = 0.980 amu and with $r'$ equal to the Cl–H distance. The outer H atom lies at $R'$ = 2.36 Å from the centre of mass of HCl, and $\mu'$ = 0.981 amu. These give $\rho'$ = 0.351, while $\rho'k_BT/(2\varepsilon)$ = 0.0649 remains below one tenth. Equation (12) now gives $k_{\rm CS}/k$ = 0.740.

Conserving the projection on a different axis is thus a different approximation. For either axis the fractional deficit in the rate is the diatom's share of the moment of inertia of the saddle. In this model of Cl + H₂, the leading-order result (12) gives a deficit of about 7 percent with the reactant axis and about 26 percent with the product axis.